# Diffusion-limited silicidation of a cylindrical silicon core: verification in Python

```python
"""
Result under test: a silicon cylinder of radius R, turned into silicide by metal
diffusing in from a surrounding shell, is fully converted after R^2/(4k), half
the time R^2/(2k) of a planar layer of thickness R converted from one face.
Symbols: s core radius (or unconverted planar thickness); D diffusivity of metal
in silicide; N metal taken up per volume of silicon consumed, which without
swelling is the metal concentration at the inner silicide face; dC concentration
drop across the silicide; k = D dC/N; K = planar constant in x^2 = K t, with x
the silicon thickness consumed; eps = dC/N; beta = silicide volume per volume of
silicon consumed; L = D/(rate constant of the reaction at the silicon face).
Assumed: metal is the only mover, ample metal, one silicide phase.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erf


def cylinder_time(s, R, k):
    """Derived time at which the core radius has fallen to s > 0."""
    return (R**2 - s**2 - 2 * s**2 * np.log(R / s)) / (4 * k)


def simulate(p, eps, n=40):
    """Full transient metal balance, p=0 planar, p=1 cylinder; R=D=N=1.

    m is metal content per volume. Only the excess above 1 can diffuse, so
    a cell passes metal inward only after its silicon is converted.
    Returns cell faces and the time at which each cell is fully converted.
    """
    h = 1.0 / n
    faces = np.arange(n + 1) * h
    volume = np.diff(faces**(p + 1)) / (p + 1)
    conductance = faces**p / h
    conductance[0] = 0.0      # axis of the cylinder, or closed back face
    conductance[-1] *= 2.0    # half a cell from last centre to the surface
    dt = 0.3 * h**2
    gain = dt / volume
    m = np.zeros(n)
    u = np.zeros(n + 2)
    u[-1] = eps
    inside = u[1:-1]
    done = np.zeros(n)
    front, step = n - 1, 0
    max_steps = int(3 / (eps * dt))
    while front >= 0:
        np.subtract(m, 1.0, out=inside)
        np.maximum(inside, 0.0, out=inside)
        flux = conductance * (u[1:] - u[:-1])
        m += gain * (flux[1:] - flux[:-1])
        step += 1
        if m[front] >= 1.0:
            done[front] = step * dt
            front -= 1
        assert step < max_steps, "conversion did not finish"
    return faces, done


def time_by_resistance(p, R, k, beta=1.0, L=0.0):
    """Conversion time from nested quadrature of the diffusion resistance."""
    def slowness(s):
        q = p + 1
        outer = (s**q + beta * (R**q - s**q))**(1 / q)
        path = quad(lambda r: r**(-p), s, outer, limit=200)[0]
        return s**p * path + L
    return quad(slowness, 0, R, limit=200, epsrel=1e-6)[0] / k


# ---------- Tests against the full transient problem ----------
sim_rows = []
for eps in (0.2, 0.02):
    faces, done_cyl = simulate(1, eps)
    _, done_pl = simulate(0, eps)
    T_cyl_sim, T_pl_sim = done_cyl[0], done_pl[0]
    excess_cyl = T_cyl_sim * 4 * eps - 1
    excess_pl = T_pl_sim * 2 * eps - 1
    # Storage of metal lengthens both times by a fraction between 0 and eps
    assert 0 < excess_cyl < eps
    assert 0 < excess_pl < eps
    # Planar simulation against the similarity solution of the same problem
    lam = brentq(lambda z: np.sqrt(np.pi) * z * np.exp(z**2) * erf(z) - eps,
                 1e-6, 2)
    assert abs(T_pl_sim * 4 * lam**2 - 1) < 5e-3   # grid of 40 cells
    sim_rows.append((eps, excess_cyl, excess_pl, T_cyl_sim / T_pl_sim))
assert abs(sim_rows[-1][3] - 0.5) < 0.01           # eps = 0.02 remains

# Whole history of the front at eps = 0.02, as a fraction of the total time
law = cylinder_time(faces[1:-1], 1.0, eps)
history_error = np.max(np.abs(done_cyl[1:] - law)) * 4 * eps
assert history_error < eps

# Slowest radius: the cell that takes longest to convert (cell width 0.025)
dwell = done_cyl[:-1] - done_cyl[1:]
centres = 0.5 * (faces[:-1] + faces[1:])
slowest_sim = centres[np.argmax(dwell)]
assert abs(slowest_sim - np.exp(-1)) < 0.06
# The planar front, in contrast, slows all the way
assert np.all(np.diff(done_pl[:-1] - done_pl[1:]) < 0)

# ---------- Worked example: nickel shell on a silicon wire ----------
R = 20.0                  # nm
K = 1.0                   # nm^2/s, rough regime of Ni2Si growth
temperature = 550.0       # K
k = K / 2
T_cyl = R**2 / (4 * k)
T_pl = R**2 / (2 * k)
T_equal_silicon = (R / 2)**2 / (2 * k)
assert abs(time_by_resistance(1, R, k) / T_cyl - 1) < 1e-4
assert abs(time_by_resistance(0, R, k) / T_pl - 1) < 1e-4
assert abs(time_by_resistance(0, R / 2, k) / T_equal_silicon - 1) < 1e-4

# Swelling at fixed wire length, with the same planar K for consumed silicon
vol_si, vol_ni, vol_ni2si = 0.0200, 0.0109, 0.0326   # nm^3, rough
beta = vol_ni2si / vol_si
k_swell = beta * K / 2
ratio_swell = np.log(beta) / (2 * (beta - 1))
T_swell = ratio_swell * R**2 / K
assert abs(time_by_resistance(1, R, k_swell, beta) / T_swell - 1) < 1e-4
assert abs(time_by_resistance(0, R, k_swell, beta) / T_pl - 1) < 1e-4

# Finite interface reaction rate
L = 1.0                   # nm, trial value
T_cyl_react = (R**2 / 4 + L * R) / k
T_pl_react = (R**2 / 2 + L * R) / k
assert abs(time_by_resistance(1, R, k, 1.0, L) / T_cyl_react - 1) < 1e-4
assert abs(time_by_resistance(0, R, k, 1.0, L) / T_pl_react - 1) < 1e-4
L_large = 1000 * R
ratio_slow = (time_by_resistance(1, R, k, 1.0, L_large)
              / time_by_resistance(0, R, k, 1.0, L_large))
assert abs(ratio_slow - 1) < 1e-3

# Stress, interface energy, temperature error, metal supply
kT = const.k * temperature
pressure = 1e9            # Pa, trial value
activation_volume = 0.01  # nm^3, trial value
stress_factor = np.exp(pressure * activation_volume * 1e-27 / kT)
pressure_cancel = kT * np.log(2) / (activation_volume * 1e-27)
interface_energy = 1.0    # J/m^2, rough
reaction_energy = 1.4     # eV per Ni2Si formula unit, rough
s_small = 1.0             # nm
capillary = interface_energy * vol_si * 1e-27 / (s_small * 1e-9) / const.e
activation_energy = 1.5   # eV, rough
heat_factor = np.exp(activation_energy * const.e / const.k
                     * (1 / temperature - 1 / (temperature + 10)))
shell = R * (np.sqrt(1 + 2 * vol_ni / vol_si) - 1)

print("TRANSIENT SIMULATION (40 cells)")
for eps, ec, ep, ratio in sim_rows:
    print(f"eps={eps:.2f}: excess time cylinder {100*ec:.2f} %, "
          f"planar {100*ep:.2f} %, time ratio {ratio:.4f}")
print(f"largest history error, eps=0.02: {100*history_error:.2f} % of total")
print(f"slowest radius, simulated: {slowest_sim:.4f} R; 1/e = {np.exp(-1):.4f}")
print("EXAMPLE")
print(f"wire radius R = {R:.1f} nm; temperature = {temperature:.0f} K")
print(f"K = {K:.2f} nm^2/s; k = {k:.2f} nm^2/s")
print(f"full conversion, cylinder: {T_cyl:.1f} s = {T_cyl/60:.2f} min")
print(f"full conversion, planar layer: {T_pl:.1f} s = {T_pl/60:.2f} min")
print(f"ratio cylinder/planar: {T_cyl/T_pl:.4f}")
print(f"film of thickness R/2: {T_equal_silicon:.1f} s")
for t in (50.0, 100.0, 150.0, 190.0):
    s_t = brentq(lambda s: cylinder_time(s, R, k) - t, 1e-9, R)
    print(f"t={t:.0f} s: core radius {s_t:.2f} nm, silicon volume left "
          f"{100*(s_t/R)**2:.1f} %, planar left {R-np.sqrt(K*t):.2f} nm")
print(f"planar silicon left at {T_cyl:.0f} s: {R-np.sqrt(K*T_cyl):.2f} nm")
s_slow = R / np.e
print(f"slowest front: s = {s_slow:.2f} nm, speed {k*np.e/R:.4f} nm/s, "
      f"at t = {cylinder_time(s_slow, R, k):.1f} s")
print(f"time left at core radius {s_small:.0f} nm: "
      f"{T_cyl-cylinder_time(s_small, R, k):.2f} s")
print("NEGLECTED EFFECTS")
print(f"volumes Si, Ni, Ni2Si: {vol_si:.4f}, {vol_ni:.4f}, {vol_ni2si:.4f} nm^3")
print(f"swelling factor beta = {beta:.2f}")
print(f"with swelling: cylinder {T_swell:.1f} s, ratio {ratio_swell:.3f}")
print(f"reaction length L = {L:.1f} nm: cylinder {T_cyl_react:.1f} s, "
      f"planar {T_pl_react:.1f} s, ratio {T_cyl_react/T_pl_react:.3f}")
print(f"ratio for L = 1000 R: {ratio_slow:.4f}")
print(f"trial pressure {pressure/1e9:.1f} GPa, activation volume "
      f"{activation_volume:.3f} nm^3: time times {stress_factor:.2f}")
print(f"pressure that doubles the time: {pressure_cancel/1e9:.2f} GPa")
print(f"interface energy {interface_energy:.1f} J/m^2 at s = {s_small:.0f} nm: "
      f"{capillary:.3f} eV per Si")
print(f"reaction energy: {reaction_energy:.1f} eV per Ni2Si")
print(f"activation energy {activation_energy:.1f} eV, 10 K hotter: "
      f"rate times {heat_factor:.2f}")
print(f"least nickel shell thickness: {shell:.2f} nm")
print("OK")
```

Running it gives:

```
TRANSIENT SIMULATION (40 cells)
eps=0.20: excess time cylinder 12.64 %, planar 6.43 %, time ratio 0.5291
eps=0.02: excess time cylinder 1.46 %, planar 0.65 %, time ratio 0.5040
largest history error, eps=0.02: 1.36 % of total
slowest radius, simulated: 0.3625 R; 1/e = 0.3679
EXAMPLE
wire radius R = 20.0 nm; temperature = 550 K
K = 1.00 nm^2/s; k = 0.50 nm^2/s
full conversion, cylinder: 200.0 s = 3.33 min
full conversion, planar layer: 400.0 s = 6.67 min
ratio cylinder/planar: 0.5000
film of thickness R/2: 100.0 s
t=50 s: core radius 12.37 nm, silicon volume left 38.2 %, planar left 12.93 nm
t=100 s: core radius 8.64 nm, silicon volume left 18.7 %, planar left 10.00 nm
t=150 s: core radius 5.20 nm, silicon volume left 6.8 %, planar left 7.75 nm
t=190 s: core radius 1.87 nm, silicon volume left 0.9 %, planar left 6.22 nm
planar silicon left at 200 s: 5.86 nm
slowest front: s = 7.36 nm, speed 0.0680 nm/s, at t = 118.8 s
time left at core radius 1 nm: 3.50 s
NEGLECTED EFFECTS
volumes Si, Ni, Ni2Si: 0.0200, 0.0109, 0.0326 nm^3
swelling factor beta = 1.63
with swelling: cylinder 155.1 s, ratio 0.388
reaction length L = 1.0 nm: cylinder 240.0 s, planar 440.0 s, ratio 0.545
ratio for L = 1000 R: 0.9998
trial pressure 1.0 GPa, activation volume 0.010 nm^3: time times 3.73
pressure that doubles the time: 0.53 GPa
interface energy 1.0 J/m^2 at s = 1 nm: 0.125 eV per Si
reaction energy: 1.4 eV per Ni2Si
activation energy 1.5 eV, 10 K hotter: rate times 1.76
least nickel shell thickness: 8.91 nm
OK
```
